\section*{Level spacings of a gold island: solution key}

\subsection*{Problem}

A gold grain serves as the island of a single-electron transistor. A calculation gives the single-electron levels of 400 such grains, which share one volume and differ in surface shape. From each grain one spacing $S$ between neighbouring distinct levels is taken; a degenerate level counts once. The spacings are treated as independent draws from one distribution. The following data were made for this exercise and rounded:

\begin{itemize}
\item mean spacing $\bar S=$ 0.640 meV;
\item standard deviation (divisor $N$, the number of spacings) $w=$ 0.209 meV.
\end{itemize}

Each rounded value may be off by up to $h=$ 0.0005 meV. The grain is modelled as a sphere with an assumed density of distinct levels $\nu=$ 8 eV$^{-1}$\,nm$^{-3}$.

The candidates are an integrable dot with uncorrelated levels, and a chaotic dot whose neighbouring levels follow a two-level Gaussian random matrix. The matrix has an off-diagonal element with $\beta$ real components:

\begin{itemize}
\item $\beta=1$: time-reversal symmetry $T$ with $T^2=+1$;
\item $\beta=2$: no time-reversal symmetry;
\item $\beta=4$: time-reversal symmetry with $T^2=-1$, and spin-orbit coupling that leaves no spin component conserved.
\end{itemize}

(a) Derive the spacing distribution for a given $\beta$. (b) Infer $\beta$. (c) Derive its error and decide between the candidates. (d) Infer the true mean spacing $\Delta$ and the grain diameter $D$, with errors.

\subsection*{(a) Spacing distribution [6 marks]}

Write the matrix as
\begin{equation}
H=\begin{pmatrix} m+u & q\\ q^\dagger & m-u\end{pmatrix},
\end{equation}
with real $m$ and $u$. The element $q$ is real for $\beta=1$ and complex for $\beta=2$. For $\beta=4$ it is the block $q_0+i(q_1\sigma_x+q_2\sigma_y+q_3\sigma_z)$ with real $q_j$, and $m$, $u$ multiply the $2\times2$ unit matrix. In each case $qq^\dagger=q^\dagger q=|q|^2$, the sum of the squared components, so that
\begin{equation}
(H-m)^2=r^2,\qquad r^2=u^2+|q|^2 .
\end{equation}
Since $H-m$ has zero trace, the levels $m+r$ and $m-r$ are equally degenerate, and $S=2r$.

Let $d$ be the block size: 1 for $\beta=1,2$ and 2 for $\beta=4$. Then $\mathrm{Tr}\,H^2=2d(m^2+r^2)$. The Gaussian weight $\exp[-\mathrm{Tr}\,H^2/(2dg^2)]$, with energy scale $g$ and a flat measure in the real components, depends on $u$ and $q$ through $r$ alone. These are $\beta+1$ coordinates, so a shell of radius $r$ has a volume proportional to $r^\beta\,dr$. With $s=S/\Delta$,
\begin{equation}
P(s)=A\,s^\beta e^{-Bs^2}.
\end{equation}
Put $a=(\beta+1)/2$. The Gaussian integrals give the normalisation and the moments
\begin{equation}
A=\frac{2B^a}{\Gamma(a)},\qquad
\mu_k=\langle s^k\rangle=\frac{\Gamma(a+k/2)}{\Gamma(a)\,B^{k/2}} .
\end{equation}
The condition $\mu_1=1$ fixes
\begin{equation}
B=\left[\frac{\Gamma(a+\frac12)}{\Gamma(a)}\right]^2 .
\end{equation}

\subsection*{(b) Inferring $\beta$ [4 marks]}

The variance of $s$ does not contain $\Delta$:
\begin{equation}
v(\beta)=\mu_2-1=\frac{a\,\Gamma(a)^2}{\Gamma(a+\frac12)^2}-1 .
\end{equation}
Its derivative, with the digamma function $\psi$, is
\begin{equation}
v'(\beta)=(1+v)\left[\frac{1}{2a}+\psi(a)-\psi(a+\tfrac12)\right].
\end{equation}
The series of $\psi$ gives
\begin{equation}
\psi(a+\tfrac12)-\psi(a)=\sum_{k=0}^{\infty}\frac{1/2}{(a+k)(a+k+\frac12)}
>\sum_{k=0}^{\infty}\frac{1/2}{(a+k)(a+k+1)}=\frac1{2a}.
\end{equation}
Hence $v'<0$, and a variance fixes at most one $\beta$. The data give
\begin{equation}
\hat v=\frac{w^2}{\bar S^2}= 0.1066.
\end{equation}
Solving $v(\hat\beta)=\hat v$ numerically, with $\beta$ treated as continuous, yields $\hat\beta=$ 3.90.

\subsection*{(c) Error and decision [6 marks]}

\textit{Sampling.} In units of $\Delta$, let the sample means of $s$ and $s^2$ deviate from 1 and $\mu_2$ by $\delta_1$ and $\delta_2$. Since $\hat v=\overline{s^2}/\bar s^{\,2}-1$, to first order
\begin{equation}
\delta\hat v=\delta_2-2\mu_2\delta_1 .
\end{equation}
This is the sample mean of $y=(s^2-\mu_2)-2\mu_2(s-1)$, which has zero expectation. For independent spacings the standard error is therefore $\sigma_v=\sqrt{K/N}$, with
\begin{equation}
K=\langle y^2\rangle=\mu_4-4\mu_2\mu_3+4\mu_2^3-\mu_2^2 .
\end{equation}
The errors of $\bar S$ and $w$ are correlated; $K$ includes this correlation.

For uncorrelated levels $P(s)=e^{-s}$ and $\mu_k=k!$, so $v=1$ and $K=4$. The candidates compare as follows.

\begin{center}
\begin{tabular}{lccc}
Candidate & $v$ & $\sigma_v$ & $(\hat v-v)/\sigma_v$\\ \hline
$\beta=1$ & 0.273 & 0.019 & $-8.6$\\
$\beta=2$ & 0.178 & 0.013 & $-5.7$\\
$\beta=4$ & 0.104 & 0.0074 & $0.3$\\
uncorrelated & 1 & 0.10 & $-8.9$
\end{tabular}
\end{center}

Three candidates miss the data by more than five standard errors, while $\beta=4$ agrees within one. At $\beta=4$ the error of the inferred exponent is
\begin{equation}
\sigma_\beta=\frac{\sigma_v}{|v'(4)|}= 0.34.
\end{equation}

\textit{Rounding.} From $\hat v=w^2/\bar S^2$, the shift of $\hat\beta$ is bounded to first order by
\begin{equation}
|\delta\hat\beta|\le\frac{2\hat v}{|v'(4)|}\left(\frac hw+\frac h{\bar S}\right)= 0.031,
\end{equation}
which is below the sampling error. The decision is $\beta=4$. Inserting it in the result of part (a) gives
\begin{equation}
P(s)=\frac{2^{18}}{3^6\pi^3}\,s^4\exp\left(-\frac{2^6s^2}{3^2\pi}\right).
\end{equation}
Within the model, the spectrum consists of Kramers pairs with spin-orbit coupling, and neighbouring pairs repel as $s^4$.

\subsection*{(d) Mean spacing and diameter [4 marks]}

The sample mean estimates $\Delta$, with standard error $\sigma_\Delta=w/\sqrt N$. Thus $\Delta=$ 0.640 meV with $\sigma_\Delta=$ 0.010 meV.

A sphere of volume $\pi D^3/6$ has $\nu\pi D^3/6$ distinct levels per unit energy, and the inverse of this number is $\Delta$. Therefore
\begin{equation}
D=\left(\frac{6}{\pi\nu\Delta}\right)^{1/3},\qquad
\frac{\sigma_D}{D}=\frac13\,\frac{\sigma_\Delta}{\Delta}
\end{equation}
at fixed $\nu$. The model diameter is $D=$ 7.20 nm with $\sigma_D=$ 0.039 nm. A small relative error in the assumed $\nu$ would likewise enter $D$ with the factor one third in magnitude.

\textbf{Answer:} $\beta=4$, $\Delta=$ 0.640 meV, $D=$ 7.20 nm, with the errors derived above.